# Why relaxed SiGe electron mobility has a feature near 85% germanium: verification in Python

```python
"""
Electron mobility of relaxed Si(1-x)Ge(x) near the Delta-L valley crossing.
Result under test: random alloy disorder scatters an electron of valley kind i
into kind j at the rate
    (2 pi/hbar) x(1-x) Omega W_ij^2 N_j(E - E_j),
which opens at the edge E_j, and the resulting Delta-L scattering lowers the
mobility near the crossing, over a composition range of thermal width.
x: Ge fraction; Omega: volume per atom; W_ij: alloy matrix element;
N_j: density of states per spin of all valleys of kind j; E_j: valley edge.
Kind 0 is Delta (six valleys), kind 1 is L (four valleys). SI units inside.
"""
import numpy as np
from scipy import constants as const, fft as sfft
from scipy.integrate import quad
from scipy.optimize import brentq

q, hbar, kB, m0 = const.e, const.hbar, const.k, const.m_e
names = ("Delta", "L")
valleys = np.array([6, 4])
m_long = np.array([0.92, 1.6]) * m0
m_tran = np.array([0.19, 0.08]) * m0
m_dos = (m_long * m_tran**2) ** (1 / 3)
m_con = 3 / (1 / m_long + 2 / m_tran)
lattice_mu = np.array([1400.0, 3900.0]) * 1e-4   # rough, at 300 K
x_cross, slope = 0.85, 1.2 * q
W = 0.5                                          # eV, all valley pairs
a_lat = 0.563e-9
omega_atom = a_lat**3 / 8
T_room, T_cold = 300.0, 77.0
gamma_avg = 4 / (3 * np.sqrt(np.pi))
lattice_rate = q * gamma_avg / (m_con * lattice_mu)  # at E = kB*300 K
D_phonon = 4e8 * q * 100                         # J/m, rough
E_phonon = 0.028 * q
mass_density = 5000.0


def dos(kind, energy, alpha=0.0):
    """Per spin, all valleys of one kind; alpha is nonparabolicity in 1/J."""
    e = np.maximum(energy, 0.0)
    root = np.sqrt(e * (1 + alpha * e)) * (1 + 2 * alpha * e)
    return (valleys[kind] * m_dos[kind]**1.5 * root
            / (np.sqrt(2) * np.pi**2 * hbar**3))


def alloy(x, w_eV):
    return 2 * np.pi / hbar * x * (1 - x) * omega_atom * (w_eV * q)**2


def lattice(kind, energy, T, alpha=0.0):
    return (lattice_rate[kind] * T / T_room * dos(kind, energy, alpha)
            / dos(kind, kB * T_room))


dy = 6.0 / 2000
y_grid = (np.arange(2000) + 0.5) * dy


def mobility(x, T, w_cross=W, phonon=False, alphas=(0.0, 0.0)):
    """Mobility in cm2/Vs from the transport integral."""
    kT = kB * T
    edges = np.array([slope * (x - x_cross), 0.0])
    edges = edges - edges.min()
    E = kT * y_grid**2
    dE = 2 * kT * y_grid * dy
    top = bottom = 0.0
    for i in (0, 1):
        j = 1 - i
        other = E + edges[i] - edges[j]
        own = dos(i, E, alphas[i])
        rate = (alloy(x, W) * own + lattice(i, E, T, alphas[i])
                + alloy(x, w_cross) * dos(j, other, alphas[j]))
        if phonon:
            n_ph = 1 / np.expm1(E_phonon / kT)
            rate = rate + (np.pi * D_phonon**2 * hbar
                           / (mass_density * E_phonon)
                           * (n_ph * dos(j, other + E_phonon, alphas[j])
                              + (n_ph + 1)
                              * dos(j, other - E_phonon, alphas[j])))
        v2 = (2 * E * (1 + alphas[i] * E)
              / (m_con[i] * (1 + 2 * alphas[i] * E)**2))
        f = np.exp(-(E + edges[i]) / kT)
        top += np.sum(own * v2 / 3 / rate * f * dE)
        bottom += np.sum(own * f * dE)
    return q / kT * top / bottom * 1e4


# --- Disorder matrix element: exact average over every 10-site alloy ---
n_sites, x_test = 10, 0.85
occ = (np.arange(2**n_sites)[:, None] >> np.arange(n_sites)) & 1
n_ge = occ.sum(axis=1)
prob = x_test**n_ge * (1 - x_test)**(n_sites - n_ge)
elements = np.fft.fft(occ - x_test, axis=1) / n_sites
mean_square = prob @ np.abs(elements)**2
assert np.allclose(mean_square[1:], x_test * (1 - x_test) / n_sites)
assert np.allclose(prob @ elements, 0, atol=1e-12)

# --- Split-step evolution on a chain whose band has two unequal valleys ---
# Units: hbar = lattice spacing = 1. Valley B lies at k = pi, edge energy 1.
chain_n, chain_U, chain_t, dt = 512, 0.06, 80.0, 0.4
chain_k = 2 * np.pi * np.fft.fftfreq(chain_n)


def band(k):
    return 1 - np.cos(2 * k) + 0.5 * (1 - np.cos(k))


in_B = np.cos(chain_k) < -0.125


def moved_to_B(start_energy, occupation):
    allowed = (~in_B) & (chain_k > 0)
    miss = np.where(allowed, np.abs(band(chain_k) - start_energy), np.inf)
    k0 = chain_k[np.argmin(miss)]
    psi = np.exp(1j * k0 * np.arange(chain_n)) / np.sqrt(chain_n)
    psi = np.tile(psi, (len(occupation), 1))
    kick = np.exp(-1j * chain_U * occupation * dt)
    drift = np.exp(-1j * band(chain_k) * dt)
    for _ in range(int(round(chain_t / dt))):
        psi = sfft.ifft(sfft.fft(psi, axis=1) * drift, axis=1) * kick
    weight = np.abs(sfft.fft(psi, axis=1))**2 / chain_n
    return weight[:, in_B].sum(axis=1).mean(), band(k0)


rng = np.random.default_rng(7)
random_occ = rng.integers(0, 2, (500, chain_n)).astype(float)
ordered_occ = (np.arange(chain_n) % 2)[None, :].astype(float)
p_open, E_start = moved_to_B(1.5, random_occ)
p_closed, E_low = moved_to_B(0.5, random_occ[:200])
p_ordered, _ = moved_to_B(1.5, ordered_occ)
k_top = np.arccos(-0.125)
k_A = brentq(lambda k: band(k) - E_start, 0, k_top)
k_B = brentq(lambda k: band(k) - E_start, k_top, np.pi)
speed = [abs(2 * np.sin(2 * k) + 0.5 * np.sin(k)) for k in (k_A, k_B)]
r_AB, r_BA = (2 * 0.25 * chain_U**2 / v for v in (speed[1], speed[0]))
p_golden = r_AB / (r_AB + r_BA) * (1 - np.exp(-(r_AB + r_BA) * chain_t))
# Tolerance covers sampling noise and terms beyond the golden rule.
assert abs(p_open / p_golden - 1) < 0.12, (p_open, p_golden)
assert p_closed < 0.1 * p_open
assert p_ordered < 0.2 * p_open

# --- Density of states: count k points inside an L ellipsoid ---
E_count = 0.05 * q
dk = np.sqrt(2 * m_tran[1] * E_count) / hbar / 20
kl = (np.arange(-95, 95) + 0.5) * dk
kt = (np.arange(-22, 22) + 0.5) * dk
e_k = hbar**2 / 2 * (kl[:, None, None]**2 / m_long[1]
                     + (kt[None, :, None]**2 + kt[None, None, :]**2)
                     / m_tran[1])
counted = np.sum(e_k < E_count) * dk**3 / (2 * np.pi)**3
assert abs(counted / (2 / 3 * E_count * dos(1, E_count) / 4) - 1) < 0.01

# --- Full collision matrix with all ten oriented valleys ---
cos_t, w_t = np.polynomial.legendre.leggauss(4)
phi = 2 * np.pi * (np.arange(6) + 0.5) / 6
sin_t = np.sqrt(1 - cos_t**2)
unit = np.array([[c, s * np.cos(p), s * np.sin(p)]
                 for c, s in zip(cos_t, sin_t) for p in phi])
w_ang = np.repeat(w_t / 2, 6) / 6
axes = [(0, s * np.eye(3)[i]) for i in range(3) for s in (1, -1)]
axes += [(1, np.array(v) / np.sqrt(3)) for v in
         ((1, 1, 1), (-1, 1, 1), (1, -1, 1), (1, 1, -1))]


def matrix_mobility(x, T):
    kT = kB * T
    edges = np.array([slope * (x - x_cross), 0.0])
    edges -= edges.min()
    step = 5.0 / 80
    tensor = np.zeros((3, 3))
    for y in (np.arange(80) + 0.5) * step:
        E = kT * y**2
        kinds, vel, wt = [], [], []
        for kind, axis in axes:
            e = E - edges[kind]
            if e <= 0:
                continue
            trial = np.eye(3)[np.argmin(np.abs(axis))]
            t1 = np.cross(axis, trial)
            t1 /= np.linalg.norm(t1)
            frame = np.array([axis, t1, np.cross(axis, t1)])
            masses = np.array([m_long[kind], m_tran[kind], m_tran[kind]])
            vel.append((unit * np.sqrt(2 * e / masses)) @ frame)
            wt.append(w_ang * dos(kind, e) / valleys[kind])
            kinds += [kind] * len(unit)
        kinds, vel, wt = np.array(kinds), np.vstack(vel), np.hstack(wt)
        S = np.full((len(wt), len(wt)), alloy(x, W))
        for kind in (0, 1):
            e = E - edges[kind]
            if e > 0:
                same = np.outer(kinds == kind, kinds == kind)
                S[same] += lattice(kind, e, T) / dos(kind, e)
        into = S * wt[None, :]
        out = into.sum(axis=1)
        # The added constant mode removes the singularity of conservation.
        C = np.diag(out) - into + out.mean() * wt[None, :] / wt.sum()
        g = np.linalg.solve(C, vel)
        tensor += (vel * wt[:, None]).T @ g * np.exp(-E / kT) \
            * 2 * kT * y * step
    states = np.sum(valleys * (m_dos * kT / (2 * np.pi * hbar**2))**1.5
                    * np.exp(-edges / kT))
    return q / kT * tensor / states * 1e4


mu_tensor = matrix_mobility(0.87, T_room)
mu_matrix = np.trace(mu_tensor) / 3
mu_direct = mobility(0.87, T_room)
assert np.allclose(mu_tensor, mu_matrix * np.eye(3), atol=1e-6 * mu_matrix)
assert abs(mu_matrix / mu_direct - 1) < 0.01, (mu_matrix, mu_direct)

# --- Closed form at the crossing ---
kT = kB * T_room
share = valleys * m_dos**1.5
share = share / share.sum()
own_rate = np.array([alloy(x_cross, W) * dos(i, kT) for i in (0, 1)])
lat_rate = np.array([lattice(i, kT, T_room) for i in (0, 1)])
cross_rate = own_rate[::-1]       # all matrix elements are equal here
mu_kind_off = q * gamma_avg / (m_con * (own_rate + lat_rate)) * 1e4
mu_kind_on = (q * gamma_avg
              / (m_con * (own_rate + lat_rate + cross_rate)) * 1e4)
mu_on, mu_off = share @ mu_kind_on, share @ mu_kind_off
assert abs(mobility(x_cross, T_room) / mu_on - 1) < 1e-3
assert abs(mobility(x_cross, T_room, 0.0) / mu_off - 1) < 1e-3


# --- Part of the L mobility carried above the Delta edge ---
def exposed(u):
    return (1 + u) * np.exp(-u)


def spectral_L(e):
    E = e * kT
    tau = 1 / (alloy(0.9, W) * dos(1, E) + lattice(1, E, T_room))
    return dos(1, E) * E * tau * np.exp(-e)


spectral_scale = spectral_L(1.0)
for u in (0.5, 2.0, 4.0):
    above = quad(lambda e: spectral_L(e) / spectral_scale, u, 50)[0]
    total = quad(lambda e: spectral_L(e) / spectral_scale, 1e-12, 50)[0]
    assert abs(above / total - exposed(u)) < 1e-6


# --- Notch produced by Delta-L alloy scattering ---
def notch(T):
    xs = np.linspace(0.70, 0.98, 561)
    ratio = np.array([mobility(x, T) / mobility(x, T, 0.0) for x in xs])
    low = np.argmin(ratio)
    half = xs[1 - ratio > (1 - ratio[low]) / 2]
    assert ratio[0] > 0.97 and ratio[-1] > 0.97
    return xs[low], ratio[low], half[-1] - half[0]


notch_room, notch_cold = notch(T_room), notch(T_cold)
assert abs(notch_room[0] - x_cross) < 2 * kT / slope
assert notch_cold[2] < 0.5 * notch_room[2]


# --- Coupling needed for a real dip, with Delta-L phonons off ---
def has_dip(w, T):
    mu = [mobility(x, T, w) for x in np.linspace(0.78, 0.92, 141)]
    return bool(np.any(np.diff(mu) < 0))


def dip_threshold(T):
    lo, hi = 0.0, 3.0
    assert not has_dip(lo, T) and has_dip(hi, T)
    for _ in range(10):
        mid = (lo + hi) / 2
        lo, hi = (lo, mid) if has_dip(mid, T) else (mid, hi)
    return (lo + hi) / 2


threshold_room, threshold_cold = dip_threshold(T_room), dip_threshold(T_cold)

# --- Effects outside the basic model ---
phonon_table = {}
for T in (T_room, T_cold):
    phonon_table[T] = [mobility(x_cross, T, w, ph) for w, ph in
                       ((0.0, False), (W, False), (0.0, True), (W, True))]
cold = phonon_table[T_cold]
assert 1 - cold[1] / cold[0] > 2 * (1 - cold[2] / cold[0])
mu_nonpar = mobility(x_cross, T_room, alphas=(0.5 / q, 0.3 / q))
density = 1e22                    # 1e16 cm-3 of electrons and of donors
N_eff = 2 * np.sum(valleys * (m_dos * kT / (2 * np.pi * hbar**2))**1.5)
eps = 16 * const.epsilon_0
screen2 = density * q**2 / (eps * kT)


def impurity_rate(kind, E):
    k2 = 2 * m_dos[kind] * E / hbar**2
    # With s = 1-cos(angle), the screened potential is integrated over s.
    integral = quad(lambda s: s / (2 * k2 * s / screen2 + 1)**2, 0, 2,
                    points=[0.01, 0.1], limit=200)[0]
    return (2 * np.pi / hbar * density * dos(kind, E) / valleys[kind]
            * (q**2 / (eps * screen2))**2 * integral / 2)


total_rate = own_rate + lat_rate + cross_rate
imp_ratio = [impurity_rate(i, 2 * kT) / (total_rate[i] * np.sqrt(2))
             for i in (0, 1)]

# --- Output ---
print(f"crossing x = {x_cross:.2f}; offset slope = {slope/q:.2f} eV")
print(f"alloy W = {W:.2f} eV; lattice constant = {a_lat*1e9:.3f} nm")
print(f"volume per atom = {omega_atom*1e27:.5f} nm3")
print(f"kT at 300 K = {kT/q*1e3:.2f} meV; kT/slope = {kT/slope:.4f} in x")
for i in (0, 1):
    print(f"{names[i]}: valleys {valleys[i]}, ml {m_long[i]/m0:.2f}, "
          f"mt {m_tran[i]/m0:.2f} m0")
    print(f"  DOS mass {m_dos[i]/m0:.3f}, conductivity mass "
          f"{m_con[i]/m0:.3f} m0")
    print(f"  lattice mobility {lattice_mu[i]*1e4:.0f} cm2/Vs (rough, 300 K)")
    print(f"  share at crossing {share[i]:.3f}")
    print(f"  rates at E=kT, 1/ps: same kind {own_rate[i]/1e12:.2f}, "
          f"other {cross_rate[i]/1e12:.2f}, lattice {lat_rate[i]/1e12:.2f}")
    print(f"  mobility at crossing, Delta-L off/on: {mu_kind_off[i]:.0f} / "
          f"{mu_kind_on[i]:.0f} cm2/Vs")
print(f"total at crossing, off/on: {mu_off:.0f} / {mu_on:.0f} cm2/Vs")
print(f"  on value = {mu_on*1e-4:.4f} m2/Vs")
print("x; mobility cm2/Vs: 300 K off, on; 77 K off, on")
for x in (0.70, 0.80, 0.83, 0.85, 0.87, 0.90, 0.95):
    vals = [mobility(x, T, w) for T in (T_room, T_cold) for w in (0.0, W)]
    print(f"  {x:.2f}: " + ", ".join(f"{v:.0f}" for v in vals))
for x in (0.87, 0.90, 0.95):
    u = slope * (x - x_cross) / kT
    print(f"x={x:.2f}: offset {u:.2f} kT, exposed L share {exposed(u):.3f}")
for T, data in ((T_room, notch_room), (T_cold, notch_cold)):
    print(f"notch {T:.0f} K: x={data[0]:.4f}, on/off ratio {data[1]:.3f}, "
          f"full half-depth width {data[2]:.4f}")
print(f"W_DeltaL for a true dip (Delta-L phonons off): {threshold_room:.2f} eV at 300 K, "
      f"{threshold_cold:.2f} eV at 77 K")
print(f"collision matrix / formula at x=0.87: {mu_matrix:.1f} / "
      f"{mu_direct:.1f} cm2/Vs")
print(f"chain: moved to B {p_open:.4f}, golden rule {p_golden:.4f}")
print(f"chain: below edge {p_closed:.5f}, ordered alloy {p_ordered:.5f}")
print(f"Delta-L phonon: D={D_phonon/q/100:.1e} eV/cm, "
      f"energy {E_phonon/q*1e3:.0f} meV (rough)")
print("mobility at crossing: neither, alloy, phonon, both (cm2/Vs)")
for T in (T_room, T_cold):
    print(f"  {T:.0f} K: " + ", ".join(f"{v:.0f}" for v in phonon_table[T]))
print(f"nonparabolic (0.5, 0.3 per eV): {mu_nonpar:.0f} cm2/Vs at crossing")
print(f"at {density*1e-6:.0e} cm-3: n/Nc = {density/N_eff:.1e}")
print(f"  impurity/other rate at 2kT: Delta {imp_ratio[0]:.3f}, "
      f"L {imp_ratio[1]:.3f}")
print(f"broadening hbar*rate/kT at E=kT: Delta "
      f"{hbar*total_rate[0]/kT:.3f}, L {hbar*total_rate[1]/kT:.3f}")
print("done: every assertion held")
```

Printed output:

```
crossing x = 0.85; offset slope = 1.20 eV
alloy W = 0.50 eV; lattice constant = 0.563 nm
volume per atom = 0.02231 nm3
kT at 300 K = 25.85 meV; kT/slope = 0.0215 in x
Delta: valleys 6, ml 0.92, mt 0.19 m0
  DOS mass 0.321, conductivity mass 0.258 m0
  lattice mobility 1400 cm2/Vs (rough, 300 K)
  share at crossing 0.730
  rates at E=kT, 1/ps: same kind 4.06, other 1.50, lattice 3.66
  mobility at crossing, Delta-L off/on: 663 / 555 cm2/Vs
L: valleys 4, ml 1.60, mt 0.08 m0
  DOS mass 0.217, conductivity mass 0.117 m0
  lattice mobility 3900 cm2/Vs (rough, 300 K)
  share at crossing 0.270
  rates at E=kT, 1/ps: same kind 1.50, other 4.06, lattice 2.90
  mobility at crossing, Delta-L off/on: 2567 / 1335 cm2/Vs
total at crossing, off/on: 1178 / 766 cm2/Vs
  on value = 0.0766 m2/Vs
x; mobility cm2/Vs: 300 K off, on; 77 K off, on
  0.70: 495, 494, 1324, 1324
  0.80: 647, 576, 1674, 1674
  0.83: 864, 634, 1932, 1835
  0.85: 1178, 766, 4155, 2088
  0.87: 1656, 1224, 10157, 9595
  0.90: 2420, 2190, 12350, 12345
  0.95: 3210, 3181, 17103, 17103
x=0.87: offset 0.93 kT, exposed L share 0.762
x=0.90: offset 2.32 kT, exposed L share 0.326
x=0.95: offset 4.64 kT, exposed L share 0.054
notch 300 K: x=0.8505, on/off ratio 0.650, full half-depth width 0.0685
notch 77 K: x=0.8505, on/off ratio 0.501, full half-depth width 0.0180
W_DeltaL for a true dip (Delta-L phonons off): 0.68 eV at 300 K, 0.50 eV at 77 K
collision matrix / formula at x=0.87: 1223.5 / 1224.2 cm2/Vs
chain: moved to B 0.0878, golden rule 0.0867
chain: below edge 0.00119, ordered alloy 0.00866
Delta-L phonon: D=4.0e+08 eV/cm, energy 28 meV (rough)
mobility at crossing: neither, alloy, phonon, both (cm2/Vs)
  300 K: 1178, 766, 827, 622
  77 K: 4155, 2088, 4002, 2060
nonparabolic (0.5, 0.3 per eV): 689 cm2/Vs at crossing
at 1e+16 cm-3: n/Nc = 2.7e-04
  impurity/other rate at 2kT: Delta 0.006, L 0.008
broadening hbar*rate/kT at E=kT: Delta 0.235, L 0.216
done: every assertion held
```
